\section*{Binary encounters with a moving target electron, applied to H$_2$ with one occupied orbital}

I want the cross section for an electron of kinetic energy $E$ to ionize a molecule whose bound electrons are themselves in motion. I first average Coulomb scattering over the directions of the target electron. I then put in the binding, electron exchange and the dipole interaction, which leads to the binary-encounter-Bethe (BEB) formula.

\subsection*{Premises and notation}

The motion is non-relativistic and both electrons have mass $m$. I write
\begin{equation}
\kappa=\frac{e^2}{4\pi\varepsilon_0}=2a_0R ,
\label{eq:kappa}
\end{equation}
where $a_0$ is the Bohr radius and $R$ the Rydberg energy. The orbital holds $N$ electrons of binding energy $B>0$. Each of them has kinetic energy $U$ and an isotropic distribution of directions. Their contributions to the cross section add.

The energy given to the target electron in the collision is $\varepsilon>0$. I take four further premises where they are needed: a local kinetic energy for the projectile, a rule for exchange, a form for the dipole term, and a model oscillator-strength distribution.

\subsection*{Step 1: Coulomb scattering in terms of momentum transfer}

Let the projectile have velocity $\mathbf v_1$ and the target electron $\mathbf v_2$, with $\mathbf g=\mathbf v_1-\mathbf v_2$. The reduced mass is $m/2$, so the Rutherford formula for a deflection $\chi$ of the relative velocity reads
\begin{equation}
\frac{d\sigma_g}{d\Omega}=\left(\frac{\kappa}{mg^2}\right)^2\frac{1}{\sin^4(\chi/2)} .
\label{eq:ruth}
\end{equation}
The momentum $\mathbf q$ handed to the target has magnitude $q=mg\sin(\chi/2)$. Hence $d\Omega=\sin\chi\,d\chi\,d\phi=4q\,dq\,d\phi/(mg)^2$, and
\begin{equation}
g\,d\sigma_g=\frac{4\kappa^2}{g\,q^3}\,dq\,d\phi .
\label{eq:rate}
\end{equation}

I prefer an integral over all vectors $\mathbf q$, with energy conservation imposed by a delta function. The total kinetic energy changes by $q^2/m-\mathbf q\cdot\mathbf g$, which must vanish. Integration of $\delta(q^2/m-\mathbf q\cdot\mathbf g)$ over the cosine between $\mathbf q$ and $\mathbf g$ gives $1/(qg)$ for $q\le mg$. Equation (\ref{eq:rate}) is therefore the same as
\begin{equation}
g\,d\sigma_g=4\kappa^2\,\frac{d^3q}{q^4}\;\delta\!\left(\frac{q^2}{m}-\mathbf q\cdot\mathbf g\right).
\label{eq:vector}
\end{equation}

The energy gained by the target is $\mathbf q\cdot\mathbf v_2+q^2/2m$, and the energy lost by the projectile is $\mathbf q\cdot\mathbf v_1-q^2/2m$. Both equal $\varepsilon$, so I can split the delta function:
\begin{equation}
\delta\!\left(\frac{q^2}{m}-\mathbf q\cdot\mathbf g\right)
=\int d\varepsilon\;
\delta\!\left(\varepsilon-\mathbf q\cdot\mathbf v_1+\frac{q^2}{2m}\right)
\delta\!\left(\varepsilon-\mathbf q\cdot\mathbf v_2-\frac{q^2}{2m}\right).
\label{eq:split}
\end{equation}
The two velocities now sit in separate factors, and I can average over the direction of $\mathbf v_2$ at fixed $\mathbf q$.

\subsection*{Step 2: the average over directions}

I define the averaged cross section as the collision rate per target electron divided by the projectile flux. The flux contains $v_1$, whereas the rate contains $g$, so
\begin{equation}
v_1\frac{d\sigma}{d\varepsilon}=\left\langle g\,\frac{d\sigma_g}{d\varepsilon}\right\rangle_{\hat{\mathbf v}_2}.
\label{eq:def}
\end{equation}
For isotropic directions the cosine between $\mathbf v_2$ and $\mathbf q$ is uniform on $[-1,1]$. The last factor of (\ref{eq:split}) then averages to
\begin{equation}
\frac12\int_{-1}^{1}dc\;\delta\!\left(\varepsilon-\frac{q^2}{2m}-qv_2c\right)=\frac{1}{2qv_2},
\qquad \left|\varepsilon-\frac{q^2}{2m}\right|\le qv_2 ,
\label{eq:avtarget}
\end{equation}
and to zero outside this window. The angular integral over $\mathbf q$ of the other factor is
\begin{equation}
2\pi\int_{-1}^{1}dc\;\delta\!\left(\varepsilon+\frac{q^2}{2m}-qv_1c\right)=\frac{2\pi}{qv_1},
\qquad \varepsilon+\frac{q^2}{2m}\le qv_1 .
\label{eq:avproj}
\end{equation}
With $d^3q/q^4$ contributing $dq/q^2$ besides the angles, the product is
\begin{equation}
v_1\frac{d\sigma}{d\varepsilon}=\frac{4\pi\kappa^2}{v_1v_2}\int_{q_-}^{q_+}\frac{dq}{q^4}.
\label{eq:qint}
\end{equation}

I check the factors by summing over energy at fixed $q$, for $v_1>v_2$ and $q\le m(v_1-v_2)$. For this sum I let $\varepsilon$ take either sign. The target window has width $2qv_2$ and lies inside the projectile window, so the rate per unit $q$ is $8\pi\kappa^2/(v_1q^3)$. Directly from (\ref{eq:rate}), it is $8\pi\kappa^2\langle1/g\rangle/q^3$. Since
\begin{equation}
\left\langle\frac1g\right\rangle=\frac12\int_{-1}^{1}\frac{dc}{\sqrt{v_1^2+v_2^2-2v_1v_2c}}=\frac1{v_1},
\end{equation}
the two agree.

\subsection*{Step 3: the limits and the moving-target formula}

Let $E_1=mv_1^2/2$ be the projectile's kinetic energy at the collision. The momenta before and after are
\begin{equation}
p_1=\sqrt{2mE_1},\quad p_1'=\sqrt{2m(E_1-\varepsilon)},\quad
p_2=\sqrt{2mU},\quad p_2'=\sqrt{2m(U+\varepsilon)} .
\end{equation}
Solving the quadratic inequalities in (\ref{eq:avtarget}) and (\ref{eq:avproj}) gives
\begin{equation}
p_2'-p_2\le q\le p_2'+p_2,\qquad p_1-p_1'\le q\le p_1+p_1' .
\label{eq:windows}
\end{equation}
In both windows the product of the end points is $2m\varepsilon$. The target window therefore lies inside the projectile window if its upper end does:
\begin{equation}
\sqrt{U+\varepsilon}+\sqrt U\le\sqrt{E_1}+\sqrt{E_1-\varepsilon}.
\end{equation}
At $\varepsilon=E_1-U$ the two sides are equal. The left side grows with $\varepsilon$ and the right side falls, so the inequality holds for
\begin{equation}
\varepsilon\le E_1-U .
\label{eq:range}
\end{equation}
In this range $q_\pm=p_2'\pm p_2$, and
\begin{equation}
\int_{q_-}^{q_+}\frac{dq}{q^4}
=\frac{q_+^3-q_-^3}{3(q_+q_-)^3}
=\frac{2p_2(3p_2'^2+p_2^2)}{3(2m\varepsilon)^3}
=\frac{p_2(3\varepsilon+4U)}{6m^2\varepsilon^3}.
\end{equation}
I insert this in (\ref{eq:qint}), with $p_2=mv_2$ and $mv_1^2=2E_1$. The target speed cancels from the prefactor:
\begin{equation}
\frac{d\sigma}{d\varepsilon}=\frac{\pi\kappa^2}{E_1}\left[\frac1{\varepsilon^2}+\frac{4U}{3\varepsilon^3}\right].
\label{eq:moving}
\end{equation}
For $U=0$ this is Thomson's result for a target at rest. The motion of the target adds a positive term proportional to its kinetic energy.

\subsection*{Step 4: binding and the local kinetic energy}

The average has produced $1/E_1$, and I still have to relate $E_1$ to the incident energy $E$. A bound electron has total energy $-B$ and kinetic energy $U$, hence potential energy $-(B+U)$. My premise is that the projectile has this same potential energy when it meets the target electron. Then
\begin{equation}
E_1=E+B+U .
\label{eq:local}
\end{equation}
I also take the cross section at the local energy $E_1$ as the one for the incident beam, without a factor for focusing of the trajectories. This gives, per target electron,
\begin{equation}
\frac{d\sigma}{d\varepsilon}=\frac{\pi\kappa^2}{E+B+U}\left[\frac1{\varepsilon^2}+\frac{4U}{3\varepsilon^3}\right].
\label{eq:bound}
\end{equation}
Condition (\ref{eq:range}) becomes $\varepsilon\le E+B$, so (\ref{eq:bound}) covers every transfer up to $\varepsilon=E$.

After the collision the target electron has kinetic energy $U+\varepsilon$ and climbs out of the potential $-(B+U)$. It leaves with
\begin{equation}
W=\varepsilon-B ,
\end{equation}
and the projectile leaves with $E-\varepsilon=E-B-W$. Ionization requires $B\le\varepsilon\le E$. I introduce
\begin{equation}
t=\frac EB,\qquad u=\frac UB,\qquad w=\frac WB,\qquad
S=\frac{\pi\kappa^2N}{B^2}=4\pi a_0^2N\left(\frac RB\right)^2 ,
\label{eq:scaled}
\end{equation}
where the last form uses (\ref{eq:kappa}). Integration of (\ref{eq:bound}) over $\varepsilon$ for $N$ electrons yields the classical cross section
\begin{equation}
\sigma_{\rm cl}=\frac{S}{t+u+1}\left[1-\frac1t+\frac{2u}{3}\left(1-\frac1{t^2}\right)\right].
\label{eq:classical}
\end{equation}

\subsection*{Step 5: exchange}

The two outgoing electrons are identical. For unpolarized electrons the singlet state has weight $1/4$ and the triplet $3/4$. With direct and exchange amplitudes $f$ and $f'$, taken with a common phase, the intensity is
\begin{equation}
\frac14(f+f')^2+\frac34(f-f')^2=f^2+f'^2-ff' .
\label{eq:spin}
\end{equation}
The common phase is a premise: it sets the cosine of the relative Coulomb phase in Mott's formula to one.

For a free target at rest, $\varepsilon=E\sin^2(\chi/2)$, and exchange replaces $\chi$ by $\pi-\chi$, that is, $\varepsilon$ by $E-\varepsilon$. With $mg^2=2E$ and $2\pi\sin\chi\,d\chi=4\pi\,d\varepsilon/E$, I obtain
\begin{equation}
\frac{d\sigma}{d\varepsilon}=\frac{\pi\kappa^2}{E}\left[\frac1{\varepsilon^2}+\frac1{(E-\varepsilon)^2}-\frac1{\varepsilon(E-\varepsilon)}\right].
\label{eq:mott}
\end{equation}
For the bound target, exchange of the outgoing electrons replaces $W$ by $E-B-W$. The transfer $\varepsilon=W+B$ then becomes $E-W$. My premise is that the bracket of (\ref{eq:mott}) keeps its form with these two transfers, while the prefactor becomes that of (\ref{eq:bound}). In scaled variables,
\begin{equation}
\frac{d\sigma_{\rm M}}{dw}=\frac{S}{t+u+1}\left[\frac1{(w+1)^2}+\frac1{(t-w)^2}-\frac1{(w+1)(t-w)}\right].
\label{eq:mottbound}
\end{equation}
I let $w$ denote the slower outgoing electron, so that each final state is counted once and $0\le w\le(t-1)/2$.

The first two terms integrate to $1-1/t$. For the third I use
\begin{equation}
\frac1{(w+1)(t-w)}=\frac1{t+1}\left[\frac1{w+1}+\frac1{t-w}\right],
\end{equation}
whose integral is $\ln t/(t+1)$. Hence
\begin{equation}
\sigma_{\rm M}=\frac{S}{t+u+1}\left[1-\frac1t-\frac{\ln t}{t+1}\right].
\label{eq:mottint}
\end{equation}

\subsection*{Step 6: the dipole term}

The first Born approximation, in Bethe's form, expresses the cross section through the generalized oscillator strength $F(K,\varepsilon)$ per unit energy:
\begin{equation}
\frac{d\sigma}{d\varepsilon}=\frac{4\pi a_0^2R^2}{E\,\varepsilon}\int_{K_{\min}}^{K_{\max}}F(K,\varepsilon)\,d\ln K^2 .
\label{eq:born}
\end{equation}
Here $\hbar K$ is the momentum transfer. For $K\to0$, $F$ tends to the optical strength $df/d\varepsilon$, and I assume that it falls off at large $K$ so that the upper part of the integral converges. At fixed $\varepsilon$ and large $E$,
\begin{equation}
\hbar K_{\min}=\sqrt{2mE}-\sqrt{2m(E-\varepsilon)}\;\to\;\varepsilon\sqrt{\frac{m}{2E}} .
\end{equation}
Thus $K_{\min}^2$ falls as $1/E$, and the integral grows as $(df/d\varepsilon)\ln E$ plus a term independent of $E$.

For the dipole part of the model I choose $\ln(E/B)$, which vanishes at threshold, and I replace $1/E$ by $1/(E+B+U)$. Neither choice alters the leading logarithm at large $E$. For the oscillator strength I assume
\begin{equation}
\frac{df}{d\varepsilon}=\frac{NB}{\varepsilon^2},\qquad \varepsilon\ge B .
\label{eq:strength}
\end{equation}
Its integral is $N$, so this premise assigns the whole Thomas--Reiche--Kuhn sum to ionization. The direct dipole term becomes $S\ln t/[(t+u+1)(w+1)^3]$. I symmetrize it by adding the exchanged transfer and leave out an interference term:
\begin{equation}
\frac{d\sigma_{\rm D}}{dw}=\frac{S\ln t}{t+u+1}\left[\frac1{(w+1)^3}+\frac1{(t-w)^3}\right].
\label{eq:dipole}
\end{equation}
The substitution $w\to t-1-w$ turns the second term into the first on the upper half of the interval $0\le w\le t-1$. Therefore
\begin{equation}
\sigma_{\rm D}=\frac{S\ln t}{t+u+1}\int_0^{t-1}\frac{dw}{(w+1)^3}
=\frac{S}{t+u+1}\,\frac{\ln t}{2}\left(1-\frac1{t^2}\right).
\label{eq:dipint}
\end{equation}

\subsection*{Step 7: assembling the BEB formula}

The direct dipole term has the same dependence $\varepsilon^{-3}$ as the target-motion term in (\ref{eq:bound}). In scaled form their coefficients are $\ln t$ and $4u/3$. The model lets the dipole term take the place of the target-motion term; the two are not added. The target's kinetic energy then remains in the prefactor. The sum of (\ref{eq:mottint}) and (\ref{eq:dipint}) is
\begin{equation}
\sigma=\frac{S}{t+u+1}\left[\frac{\ln t}{2}\left(1-\frac1{t^2}\right)+1-\frac1t-\frac{\ln t}{t+1}\right],\qquad t\ge1 .
\label{eq:beb}
\end{equation}

I check both ends of the energy range. For $t\to\infty$, (\ref{eq:beb}) tends to $S\ln t/(2t)$. Bethe's leading term, integrated with (\ref{eq:strength}), contains
\begin{equation}
\int_B^\infty\frac1\varepsilon\frac{df}{d\varepsilon}\,d\varepsilon=\frac{N}{2B},
\end{equation}
which gives the same $S\ln t/(2t)$. Near threshold the bracket in (\ref{eq:beb}) starts as $(t-1)/2$, so the cross section rises linearly from zero with slope $S/[2(u+2)]$ in $t$.

\subsection*{Numerical illustration: a model of H$_2$}

I describe H$_2$ by one orbital holding $N=2$ electrons. The binding energy $B=15$ eV and the orbital kinetic energy $U=16$ eV are assumed model parameters. The incident electron has $E=100$ eV. Then $t=6.67$, $u=1.07$ and $S=5.79$ \AA$^2$.

In the bracket of (\ref{eq:beb}) the dipole part is 0.927 and the Mott part is 0.603. The ionization cross section of the model is
\begin{equation}
\sigma=1.01\ \mbox{\AA}^2 .
\end{equation}

For comparison, the classical moving-target formula (\ref{eq:classical}) gives 1.02 \AA$^2$. Thomson's formula with $U=0$ and $E_1=E$, which is $S(1-1/t)/t$, gives 0.738 \AA$^2$. The BEB value lies above Thomson's and slightly below the classical moving-target value.

The two changes that lead from (\ref{eq:classical}) to (\ref{eq:beb}) explain the second ordering. Replacing the target-motion term by the dipole term raises the bracket by 0.232, because $\ln t$ exceeds $4u/3$ once $E$ is above $B\exp(4u/3)=62.2$ eV. Exchange interference lowers the bracket by 0.247, which is more than the gain.

In an ideal gas of these model molecules at 1 Pa and 300 K the number density is $n=p/(k_BT)$. An electron kept at the stated energy would travel a mean distance $1/(n\sigma)=40.8$ cm between ionizing collisions.